# Photon absorption and emission rates, Einstein coefficients and Planck's law: a program that tests the result

```python
"""
Result under test (atomic units, hbar = e = m_e = 4 pi eps0 = 1):
  absorption rate = A n, emission rate = A (n + 1), per pair of states,
  A = 4 w^3 mu^2 / (3 c^3),  B = 4 pi^2 mu^2 / 3,  A/B = w^3/(pi^2 c^3),
  n = 1/(exp(w/kT) - 1),  u(w) = n w^3/(pi^2 c^3)  (Planck).
n: photons per mode; w: transition angular frequency; mu: transition
dipole; c: speed of light; u: energy per volume per angular frequency.
Example: hydrogen 1s-2p, nonrelativistic, fixed nucleus, no spin-orbit.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal, expm
from scipy.optimize import brentq

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_A = sc.physical_constants["Bohr radius"][0] * 1e10
TIME_S = sc.physical_constants["atomic unit of time"][0]
C = 1.0 / sc.fine_structure


def einstein_a(w, mu2, c=C):
    return 4 * w**3 * mu2 / (3 * c**3)


def einstein_b(mu2):
    return 4 * np.pi**2 * mu2 / 3


def planck_n(x):
    return 1.0 / np.expm1(x)


def planck_u(w, kt):
    return w**3 / (np.pi**2 * C**3) * planck_n(w / kt)


def stationary(rates):
    """Stationary probabilities; rates[i, j] is the rate from j to i."""
    m = rates - np.diag(rates.sum(axis=0))
    m[-1, :] = 1.0
    rhs = np.zeros(len(m))
    rhs[-1] = 1.0
    return np.linalg.solve(m, rhs)


# --- Photon-number factors from an oscillator solved on a grid ---
step = 0.2
q_grid = np.arange(-50, 51) * step
diff = np.arange(101)[:, None] - np.arange(101)[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6,
                   (-1.0)**np.abs(diff) / safe**2) / step**2
levels, states = eigh(kinetic + np.diag(q_grid**2 / 2))
size = 14
field_h = np.diag(levels[:size])
q_matrix = states[:, :size].T @ (q_grid[:, None] * states[:, :size])

# Full atom-mode evolution, including counter-rotating terms.
coupling, duration = 1e-4, 100.0
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
atom_h = np.diag([0.0, 1.0])
full_h = (np.kron(atom_h, np.eye(size)) + np.kron(np.eye(2), field_h)
          + coupling * np.sqrt(2) * np.kron(sigma_x, q_matrix))
evolution = expm(-1j * full_h * duration)
scale = (coupling * duration)**2
print("One mode: probability of changing level / (g t)^2, no unit")
print(f"  g t = {coupling * duration:.3f} (no unit)")
for n in range(6):
    absorbed = np.sum(np.abs(evolution[size:, n])**2) / scale
    emitted = np.sum(np.abs(evolution[:size, size + n])**2) / scale
    assert abs(absorbed - n) < 5e-3
    assert abs(emitted - (n + 1)) < 5e-3
    print(f"  n = {n}: absorption {absorbed:.3f}, emission {emitted:.3f}")

# --- Golden rule from exact diagonalization of a quasi-continuum ---
spacing, golden = 0.004, 0.02
detuning = (np.arange(1001) - 500) * spacing
element = np.sqrt(golden * spacing / (2 * np.pi))
decay_h = np.zeros((1002, 1002))
decay_h[0, 1:] = decay_h[1:, 0] = element
decay_h[np.arange(1, 1002), np.arange(1, 1002)] = detuning
energy, vectors = eigh(decay_h)


def survival(t):
    return abs(np.sum(vectors[0]**2 * np.exp(-1j * energy * t)))**2


decay_rate = np.log(survival(50.0) / survival(100.0)) / 50.0
assert abs(decay_rate / golden - 1) < 0.01
print(f"Decay rate, exact / golden rule: {decay_rate / golden:.4f} (no unit)")

# --- A from an explicit sum over box modes (here c = mu = 1, L = 2 pi) ---
# A Gaussian of unit width replaces the delta function; its finite width
# shifts the sum by a relative amount of order 3/radius^2.
for radius, tolerance in ((15, 0.015), (30, 0.004)):
    k = np.arange(-radius - 7, radius + 8, dtype=float)
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
    k2[k2 == 0] = 1.0
    w_k = np.sqrt(k2)
    polarization = 1 - k[None, None, :]**2 / k2
    delta = np.exp(-(w_k - radius)**2 / 2) / np.sqrt(2 * np.pi)
    volume = (2 * np.pi)**3
    mode_sum = 2 * np.pi * np.sum(2 * np.pi * w_k / volume
                                  * polarization * delta)
    ratio = mode_sum / einstein_a(radius, 1.0, c=1.0)
    assert abs(ratio - 1) < tolerance
    print(f"Box-mode sum / A formula, w L/(2 pi c) = {radius}: "
          f"{ratio:.4f} (no unit)")

# --- B from time integrals in a classical isotropic broadband field ---
# The finite band 0.5..1.5 loses about 0.3 percent of the response.
times = np.linspace(0, 400, 8001)
band = np.linspace(0.5, 1.5, 401)
u_flat = 1e-8
field_z2 = 8 * np.pi * u_flat * (band[1] - band[0]) / 3
rotating = np.exp(1j * times)
probability = 0.0
for w in band:
    part_c = trapezoid(np.cos(w * times) * rotating, times)
    part_s = trapezoid(np.sin(w * times) * rotating, times)
    probability += field_z2 * (abs(part_c)**2 + abs(part_s)**2) / 2
b_ratio = probability / times[-1] / (einstein_b(1.0) * u_flat)
assert abs(b_ratio - 1) < 0.01
print(f"Classical-field rate / (B u): {b_ratio:.4f} (no unit)")

# --- Hydrogen: radial equation against closed forms ---
h = 0.005
r = np.arange(1, 12001) * h
radial = []
for ell in (0, 1):
    diagonal = 1 / h**2 - 1 / r + ell * (ell + 1) / (2 * r**2)
    e, v = eigh_tridiagonal(diagonal, np.full(len(r) - 1, -0.5 / h**2),
                            select="i", select_range=(0, 0))
    radial.append((e[0], v[:, 0]))
angular = quad(lambda x: np.sqrt(3) / 2 * x**2, -1, 1)[0]
w_grid = radial[1][0] - radial[0][0]
mu_grid = abs(np.sum(radial[0][1] * r * radial[1][1])) * angular
w0, mu = 3 / 8, 128 * np.sqrt(2) / 243
assert abs(w_grid - w0) < 1e-4
assert abs(mu_grid - mu) < 1e-4

a_coeff, b_down = einstein_a(w0, mu**2), einstein_b(mu**2)
g_low, g_up = 1, 3
b_up = b_down * g_up / g_low
print("Hydrogen 1s-2p")
print(f"  transition energy: {w0 * HARTREE_EV:.4f} eV")
print(f"  same from radial grid: {w_grid * HARTREE_EV:.4f} eV")
print(f"  wavelength: {2 * np.pi * C / w0 * BOHR_A:.1f} angstrom")
print(f"  dipole / e: {mu * BOHR_A:.5f} angstrom")
print(f"  same from radial grid: {mu_grid * BOHR_A:.5f} angstrom")
print(f"  wavenumber times Bohr radius: {w0 / C:.5f} (no unit)")
print(f"  hbar A: {a_coeff * HARTREE_EV:.4e} eV")
print(f"  A: {a_coeff / TIME_S:.4e} 1/s")
print(f"  lifetime 1/A: {TIME_S / a_coeff * 1e9:.4f} ns")
print(f"  A / w: {a_coeff / w0:.3e} (no unit)")
b_unit = HARTREE_EV * BOHR_A**3
print(f"  B(2p->1s), hbar = 1: {b_down * b_unit:.4f} eV angstrom^3")
print(f"  B(1s->2p), hbar = 1: {b_up * b_unit:.4f} eV angstrom^3")
print(f"  A/B(2p->1s), hbar = 1: {a_coeff / b_down / BOHR_A**3:.4e}"
      " 1/angstrom^3")

# --- Thermal balance for one 1s state and three 2p states ---
kt = 1.0 / HARTREE_EV
n0 = planck_n(w0 / kt)


def four_state_ratio(spontaneous):
    rates = np.zeros((4, 4))
    rates[1:, 0] = a_coeff * n0
    rates[0, 1:] = a_coeff * (n0 + spontaneous)
    p = stationary(rates)
    return p[1:].sum() / p[0]


balanced, unbalanced = four_state_ratio(1), four_state_ratio(0)
boltzmann = g_up / g_low * np.exp(-w0 / kt)
assert abs(balanced / boltzmann - 1) < 1e-8
assert abs(unbalanced - g_up / g_low) < 1e-8
print(f"Thermal field, kT = {kt * HARTREE_EV:.3f} eV")
print(f"  temperature: {sc.e / sc.k:.1f} K")
print(f"  photons per mode at 1s-2p: {n0:.4e} (no unit)")
print(f"  u at 1s-2p, hbar = 1: {planck_u(w0, kt) / BOHR_A**3:.4e}"
      " 1/angstrom^3")
print(f"  hbar x upward rate per 1s atom: "
      f"{g_up * a_coeff * n0 * HARTREE_EV:.4e} eV")
print(f"  hbar x downward rate per 2p atom: "
      f"{a_coeff * (n0 + 1) * HARTREE_EV:.4e} eV")
print(f"  N(2p)/N(1s) from rates: {balanced:.4e} (no unit)")
print(f"  N(2p)/N(1s) from Boltzmann: {boltzmann:.4e} (no unit)")
print(f"  N(2p)/N(1s) without spontaneous term: {unbalanced:.4f} (no unit)")


# --- Planck occupation: photon kinetics and canonical average ---
def canonical_mean(x):
    number = np.arange(400)
    weight = np.exp(-x * number)
    return np.sum(number * weight) / np.sum(weight)


def kinetic_mean(x):
    """Mode driven by atoms whose populations are held at Boltzmann."""
    count = 200
    rates = np.zeros((count, count))
    for n in range(count - 1):
        rates[n + 1, n] = (n + 1) * np.exp(-x)
        rates[n, n + 1] = n + 1
    return np.dot(np.arange(count), stationary(rates))


print("Photons per mode at this kT (no unit)")
for x in (0.3, 1.0, 3.0):
    kin, can, formula = kinetic_mean(x), canonical_mean(x), planck_n(x)
    assert abs(kin / formula - 1) < 1e-8
    assert abs(can / formula - 1) < 1e-8
    print(f"  {x * kt * HARTREE_EV:.1f} eV: kinetics {kin:.5f}, "
          f"canonical {can:.5f}, Planck {formula:.5f}")
crossing = brentq(lambda x: canonical_mean(x) - 1, 0.2, 2.0)
assert abs(crossing - np.log(2)) < 1e-9
print(f"  stimulated = spontaneous at: {crossing * kt * HARTREE_EV:.4f} eV")

# --- Total energy density against the Stefan-Boltzmann constant ---
total = quad(planck_u, 0, 60 * kt, args=(kt,), epsabs=0, epsrel=1e-9)[0]
total_ev = total * HARTREE_EV / BOHR_A**3
temperature = kt * HARTREE_EV * sc.e / sc.k
stefan_ev = 4 * sc.Stefan_Boltzmann * temperature**4 / sc.c / sc.e * 1e-30
assert abs(total_ev / stefan_ev - 1) < 1e-6
print(f"  energy density, Planck integral: {total_ev:.5e} eV/angstrom^3")
print(f"  energy density, Stefan-Boltzmann: {stefan_ev:.5e} eV/angstrom^3")

print("all good")
```

Running it gives:

```
One mode: probability of changing level / (g t)^2, no unit
  g t = 0.010 (no unit)
  n = 0: absorption 0.000, emission 1.000
  n = 1: absorption 1.000, emission 2.000
  n = 2: absorption 2.000, emission 3.000
  n = 3: absorption 3.000, emission 4.000
  n = 4: absorption 4.000, emission 4.999
  n = 5: absorption 4.999, emission 5.999
Decay rate, exact / golden rule: 1.0032 (no unit)
Box-mode sum / A formula, w L/(2 pi c) = 15: 1.0133 (no unit)
Box-mode sum / A formula, w L/(2 pi c) = 30: 1.0033 (no unit)
Classical-field rate / (B u): 0.9970 (no unit)
Hydrogen 1s-2p
  transition energy: 10.2043 eV
  same from radial grid: 10.2042 eV
  wavelength: 1215.0 angstrom
  dipole / e: 0.39420 angstrom
  same from radial grid: 0.39421 angstrom
  wavenumber times Bohr radius: 0.00274 (no unit)
  hbar A: 4.1259e-07 eV
  A: 6.2683e+08 1/s
  lifetime 1/A: 1.5953 ns
  A / w: 4.043e-08 (no unit)
  B(2p->1s), hbar = 1: 29.4462 eV angstrom^3
  B(1s->2p), hbar = 1: 88.3387 eV angstrom^3
  A/B(2p->1s), hbar = 1: 1.4012e-08 1/angstrom^3
Thermal field, kT = 1.000 eV
  temperature: 11604.5 K
  photons per mode at 1s-2p: 3.7013e-05 (no unit)
  u at 1s-2p, hbar = 1: 5.1861e-13 1/angstrom^3
  hbar x upward rate per 1s atom: 4.5814e-11 eV
  hbar x downward rate per 2p atom: 4.1260e-07 eV
  N(2p)/N(1s) from rates: 1.1104e-04 (no unit)
  N(2p)/N(1s) from Boltzmann: 1.1104e-04 (no unit)
  N(2p)/N(1s) without spontaneous term: 3.0000 (no unit)
Photons per mode at this kT (no unit)
  0.3 eV: kinetics 2.85830, canonical 2.85830, Planck 2.85830
  1.0 eV: kinetics 0.58198, canonical 0.58198, Planck 0.58198
  3.0 eV: kinetics 0.05240, canonical 0.05240, Planck 0.05240
  stimulated = spontaneous at: 0.6931 eV
  energy density, Planck integral: 8.56346e-11 eV/angstrom^3
  energy density, Stefan-Boltzmann: 8.56346e-11 eV/angstrom^3
all good
```
